\section*{Areal density of one defect in a 4 by 4 Si(100) cell}

Put one defect in each 4 by 4 cell of a Si(100)/SiO$_2$ interface and continue the pattern under a gate of 100 nm by 100 nm. The gate then covers about 4240 defects. A rough typical interface after hydrogen passivation has about 11 traps under the same gate. The cell holds a single defect, yet it represents an interface hundreds of times more defective than the device it is meant to describe. The reason is the size of the cell.

\section{The estimate on the back of an envelope}

A first-principles calculation of an interface defect commonly uses a cell repeated periodically in the plane. One defect in the cell means one defect in every copy, so the areal density is one divided by the cell area. For a square cell of side $15.4$ \AA{} $=1.54\times10^{-7}$ cm,
\begin{equation}
N=\frac{1}{(1.54\times10^{-7}\ \mathrm{cm})^2}
\approx 4.2\times10^{13}\ \mathrm{cm^{-2}} .
\end{equation}
Device interfaces are often described by trap densities near $10^{10}$ to $10^{11}$ per eV per cm$^2$ after passivation. The silicon gap is about 1 eV wide, so these correspond to roughly $10^{10}$ to $10^{11}$ traps per cm$^2$. The cell density is larger by a factor of hundreds to thousands.

Two points need care: where the side of 15.4 \AA{} comes from, and how a density per energy is to be compared with a density of defects.

\section{The cell and its density}

\subsection{Side of the cell}

Let $a$ be the cubic lattice parameter of silicon. The diamond crystal has the translations of the face-centred cubic lattice. Those lying in the (100) plane are
\begin{equation}
\mathbf T=\frac a2(m_1,m_2),\qquad m_1+m_2\ \text{even}.
\end{equation}
The shortest nonzero ones have $|m_1|=|m_2|=1$. Two of them are
\begin{equation}
\mathbf t_1=\frac a2(1,1),\qquad \mathbf t_2=\frac a2(1,-1).
\end{equation}
They are perpendicular, since $\mathbf t_1\cdot\mathbf t_2=(a^2/4)(1-1)=0$, and each has length $(a/2)\sqrt2=a/\sqrt2$. They span the square 1 by 1 surface cell, of area $a^2/2$.

The conventional cube contains eight atoms in four atomic layers, so each layer has two atoms per area $a^2$. The density of atoms in one layer is therefore
\begin{equation}
N_s=\frac{2}{a^2},
\end{equation}
which is one atom per 1 by 1 cell. An $n$ by $n$ cell has side and area
\begin{equation}
L=\frac{na}{\sqrt2},\qquad L^2=\frac{n^2a^2}{2},
\end{equation}
and $n^2$ silicon atoms in each complete layer. With one defect per cell,
\begin{equation}
N=\frac1{L^2}=\frac{2}{n^2a^2}=\frac{N_s}{n^2}.
\label{eq:density}
\end{equation}
For $n=1$ there is one defect for every atom of a layer. For $n=4$ there is one for every sixteen, and $N=1/(8a^2)$.

With $a=5.431$ \AA{} the 1 by 1 side is $3.840$ \AA, and
\begin{align}
L&=4\times3.840\ \text{\AA}=15.36\ \text{\AA},\\
N&=\frac{1}{236.0\ \text{\AA}^2}=0.00424\ \text{\AA}^{-2}
=4.24\times10^{13}\ \mathrm{cm^{-2}}.
\end{align}
The last step uses $1\ \text{\AA}^{-2}=10^{16}\ \mathrm{cm^{-2}}$. Rounding the side to 15.4 \AA{} gives $4.22\times10^{13}$ cm$^{-2}$, so both values round to the first estimate of $4.2\times10^{13}$ cm$^{-2}$.

\subsection{What is being counted}

Equation \eqref{eq:density} counts defects on one interface. If the simulated slab has a second interface without a defect, that interface does not dilute the first: the area in the denominator remains $L^2$. Adding the two interface areas would give an average over both, which is a different quantity.

The oxide is assumed to be strained to fit the silicon cell. A calculation may use a slightly different lattice parameter. If the side becomes $L(1+\delta)$,
\begin{equation}
\frac{N(\delta)}{N(0)}-1=\frac1{(1+\delta)^2}-1\approx-2\delta .
\end{equation}
A 1\% larger side lowers the density by 1.97\%. Warming by 100 K, with a rough expansion coefficient of $2.6\times10^{-6}$ K$^{-1}$, lowers it by about 0.05\%. Neither affects an order-of-magnitude comparison.

\section{Comparison with device traps}

\subsection{From a density per energy to a density}

Let $D(E)$ be the number of interface trap levels per energy and area. It cannot be divided directly into $N$, because the units differ. The number of levels per area in the gap is
\begin{equation}
N_{\rm it}=\int_{-E_g/2}^{E_g/2}D(E)\,dE,
\end{equation}
with $E$ measured from midgap. If $D$ is constant, $N_{\rm it}=DE_g$. Taking $E_g=1.12$ eV and the upper passivated value $D=10^{11}$ eV$^{-1}$ cm$^{-2}$,
\begin{equation}
N_{\rm it}=1.12\times10^{11}\ \mathrm{cm^{-2}},\qquad
\frac{N}{N_{\rm it}}=
\frac{4.238\times10^{13}}{1.12\times10^{11}}\approx378 .
\end{equation}
For $D=10^{10}$ eV$^{-1}$ cm$^{-2}$ the ratio is ten times larger, about 3800. Before passivation a rough typical defect density is $10^{12}$ cm$^{-2}$. The cell density is still about 42 times higher.

\subsection{Two corrections to the comparison}

Real trap densities usually rise toward the band edges. To size this effect, keep the midgap value $D_0=10^{11}$ eV$^{-1}$ cm$^{-2}$ fixed and let $D$ grow tenfold at each edge:
\begin{equation}
D(E)=D_0\,10^{(2E/E_g)^2}.
\end{equation}
With $u=2E/E_g$, $dE=(E_g/2)\,du$, and the evenness of the integrand,
\begin{equation}
N_{\rm it}=D_0E_g\int_0^1 10^{u^2}\,du
=3.12\times10^{11}\ \mathrm{cm^{-2}} .
\end{equation}
The ratio falls from 378 to 136.

The second correction acts the other way. A silicon dangling bond can hold zero, one or two electrons, and can thus contribute two charge-transition levels to the gap. If every defect does so, $N_{\rm it}$ levels belong to $N_{\rm it}/2$ defects. For constant $D=10^{11}$ eV$^{-1}$ cm$^{-2}$ the ratio of defect densities then doubles to about 760. Neither correction changes the conclusion for these inputs.

\subsection{The cell that a device density would need}

Setting $N=N_{\rm it}$ in equation \eqref{eq:density}, with one level per defect, gives
\begin{equation}
L_{\rm dev}=\frac1{\sqrt{N_{\rm it}}},\qquad
n^2=\frac{N_s}{N_{\rm it}} .
\end{equation}
For the upper passivated value with constant $D$,
\begin{equation}
n^2=\frac{6.781\times10^{14}}{1.12\times10^{11}}\approx6050,
\qquad n\approx78,\qquad L_{\rm dev}\approx29.9\ \mathrm{nm}.
\end{equation}
Each silicon layer would hold about 6000 atoms instead of 16, and a slab needs several layers as well as the oxide. The high density of the 4 by 4 cell is the price of a small calculation. It is an input, fixed when the cell is chosen, and carries no information about how many defects a process creates. A real density requires the thermodynamics and kinetics of defect formation and passivation, or a measurement.

\section{If every defect were charged}

The density has a direct effect when it is carried over into an electrostatic device model. Suppose each defect holds one positive elementary charge and lies at the interface, under an oxide of thickness $d$.

\subsection{Oxide field and gate shift}

In atomic units Gauss's law reads $\nabla\cdot(\kappa\mathbf F)=4\pi\rho$, where $\kappa$ is the relative permittivity. Let $z$ point from the gate, at $z=0$, to the silicon, which begins at $z=d$. Averaged over the plane, the charge is a sheet of density $N$. A thin box around the interface gives
\begin{equation}
\kappa_{\rm Si}F_{\rm Si}-\kappa_{\rm ox}F_{\rm ox}=4\pi N .
\end{equation}
At flat band the plane-averaged field in the silicon vanishes, $F_{\rm Si}=0$, so
\begin{equation}
F_{\rm ox}=-\frac{4\pi N}{\kappa_{\rm ox}} .
\end{equation}
The minus sign says that the field points from the positive sheet to the gate. Since $F=-d\phi/dz$, the gate potential relative to the silicon is
\begin{equation}
\Delta V=\phi(0)-\phi(d)=\int_0^dF_{\rm ox}\,dz
=-\frac{4\pi Nd}{\kappa_{\rm ox}} .
\end{equation}
This is the shift caused by the defects alone; a work-function difference would be added to it.

To insert numbers, note that the product of the atomic units of energy and length is 14.40 eV \AA. With $\kappa_{\rm ox}=3.9$,
\begin{equation}
|F_{\rm ox}|=\frac{4\pi(14.40)(0.00424)}{3.9}\ \mathrm{V/\text{\AA}}
\approx0.197\ \mathrm{V/\text{\AA}}=19.7\ \mathrm{MV/cm}.
\end{equation}
For $d=5$ nm the gate shift is $-9.8$ V. A numerical solution of Poisson's equation for the same layers, in which the gate voltage is adjusted until the silicon field vanishes, gives the same shift.

The field is about twice a rough breakdown field of 10 MV/cm. Under these flat-band conditions, a fully charged array at the cell density is not a state that such an oxide could be expected to sustain. At other gate voltages the oxide field can be far smaller. If the charge is fixed, electrons drawn to the silicon surface can take up much of the flux, but screening this density requires a degenerate electron layer, with the Fermi level above the conduction-band edge. A defect whose levels lie in the gap would not stay positive under that condition: it captures electrons, and the oxide field falls because the sheet loses its charge. With $N_{\rm it}=1.12\times10^{11}$ cm$^{-2}$, all charged, the plane-averaged field is 0.052 MV/cm and the shift is $-26$ mV. Both scale linearly with the charged density at fixed oxide thickness. For traps these device values are upper bounds: the net charge at flat band depends on the Fermi level, and acceptor-like levels cannot be positive.

This field should not be read as the field inside a charged supercell calculation. Such a calculation normally adds a neutralizing background, which changes the electrostatics.

\subsection{When a uniform sheet is good enough}

The defects are points, so the sheet picture must fail close to them. Consider a square array of unit charges in a uniform medium. Its potential contains lateral waves with wave vectors $\mathbf G=(2\pi/L)(m_1,m_2)$. With $z$ now measured from the array, each nonzero wave obeys
\begin{equation}
-\frac{d^2\phi_G}{dz^2}+G^2\phi_G=\frac{4\pi N}{\kappa}\delta(z).
\end{equation}
Away from the plane the decaying solution is $\phi_G=Ae^{-G|z|}$. Integrating across the plane gives $2GA=4\pi N/\kappa$, hence $A=2\pi N/(\kappa G)$. The normal field of this wave for $z>0$ is $GAe^{-Gz}=(2\pi N/\kappa)e^{-Gz}$. The uniform component is $2\pi N/\kappa$ by symmetry, so directly above a charge, where all waves are in phase,
\begin{equation}
F_z=\frac{2\pi N}{\kappa}\sum_{\mathbf G}e^{-Gz}
=\frac{2\pi N}{\kappa}\left(1+4e^{-2\pi z/L}+\cdots\right).
\end{equation}
The free array sends half its flux to each side, which explains the $2\pi$. At flat band all the flux goes to the gate, which explains the earlier $4\pi$.

At height $z=L$ the full sum exceeds the uniform value by 0.80\%. For the 4 by 4 cell the ripple decays over $L/2\pi\approx0.24$ nm, much less than the oxide thickness. At the device density, a square array with $L=29.9$ nm has a decay length of 4.8 nm, about the oxide thickness, so there the sheet gives only the average field and not the local one. In the layered stack the amplitudes change, but the waves obey the same equation inside each uniform layer. As long as the layers respond linearly, the average gate shift depends on the uniform component alone.

\section{Can the crowded cell describe an isolated defect?}

A calculation at high density can still give useful properties of one defect, such as its local structure or level positions, if the neighbouring copies affect them little. For charged defects, the Coulomb energy of a pair gives a scale for this influence.

Place a unit charge in the plane between two half-spaces, silicon and oxide. Try $\phi=C/r$ in both. It satisfies Laplace's equation away from the charge, is continuous, and has no normal field on the interface away from the charge, so the boundary conditions hold. The flux through the two hemispheres of radius $r$ fixes $C$:
\begin{equation}
2\pi r^2(\kappa_{\rm Si}+\kappa_{\rm ox})\frac{C}{r^2}=4\pi
\quad\Longrightarrow\quad
C=\frac{2}{\kappa_{\rm Si}+\kappa_{\rm ox}} .
\end{equation}
Two unit charges in the plane therefore have the interaction energy
\begin{equation}
U(r)=\frac{2}{(\kappa_{\rm Si}+\kappa_{\rm ox})r}.
\end{equation}
With $\kappa_{\rm Si}=11.7$ and the nearest-copy distance $r=L$,
\begin{equation}
U(L)=\frac{2(14.40\ \mathrm{eV\,\text{\AA}})}
{(11.7+3.9)(15.36\ \text{\AA})}\approx0.12\ \mathrm{eV}.
\end{equation}
This is more than four times the thermal energy at 300 K, 0.026 eV.

Device defects are not on a square lattice. If they are placed independently at density $N_{\rm it}$, the probability of finding no neighbour within $r$ is $e^{-\pi N_{\rm it}r^2}$. The mean nearest distance is the integral of this survival probability:
\begin{equation}
\bar r=\int_0^\infty e^{-\pi N_{\rm it}r^2}\,dr
=\frac{1}{2\sqrt{N_{\rm it}}}.
\end{equation}
For $N_{\rm it}=1.12\times10^{11}$ cm$^{-2}$ this is 14.9 nm, where $U(\bar r)\approx0.012$ eV, below the thermal energy. Some pairs are closer and interact more strongly. On the other hand, a metal gate only 5 nm away and mobile carriers in doped silicon both weaken the interaction at such distances, and this formula leaves them out.

The value $U(L)$ is a scale, not a correction to be subtracted from a supercell energy. That correction needs the full periodic sum, the background and the dielectric profile of the slab. For neutral defects the Coulomb scale does not apply, but strain and overlap of defect states can still couple the copies. In either case the practical test is to enlarge the cell and see whether the property of interest settles.

\section{The numbers beside a real interface}

The example represents a silicon device with a 5 nm SiO$_2$ gate oxide near room temperature; its trap densities, permittivities and breakdown field are rough typical values. The cell density is far from typical for such a device. A real oxide is amorphous, its defects are irregularly placed, and its trap density varies with energy. Of these departures, the energy variation matters directly for the density ratio: the tenfold rise assumed above lowers it from 378 to 136. Damaged or unpassivated interfaces come closer to the cell density, and the ratio must then be recalculated from their own $N_{\rm it}$. For a device model, the properties of one defect may be taken from a converged cell, while the number of defects per area must come from elsewhere. The values used here are collected in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Si lattice parameter: 5.4310 angstrom
1x1 surface side: 3.840 angstrom
4x4 cell side: 15.36 angstrom
4x4 cell area: 236.0 angstrom^2
Si atoms per layer in cell: 16
Si atoms per area in one layer: 6.781e+14 cm^-2
Defect density, one per cell: 0.00424 angstrom^-2
Defect density, one per cell: 4.238e+13 cm^-2
Defect density with side 15.4 angstrom: 4.217e+13 cm^-2
Defect density counted in disc: 4.238e+13 cm^-2
Input D, low and high: 1e+10, 1e+11 eV^-1 cm^-2
Input gap: 1.12 eV
N_it from low D: 1.12e+10 cm^-2
N_it from high D: 1.12e+11 cm^-2
Input unpassivated density: 1e+12 cm^-2
Ratio cell / low N_it: 3784
Ratio cell / high N_it: 378
Ratio cell / unpassivated: 42
N_it, high D rising tenfold to edges: 3.12e+11 cm^-2
Ratio cell / rising-D N_it: 136
Ratio, high D, two levels per defect: 757
Cell side for high N_it: 29.9 nm
That side in 1x1 units: 78
Si atoms per layer in that cell: 6054
Gate side: 100 nm
Defects under gate at cell density: 4238
Traps under gate at high N_it: 11.2
Input permittivities Si, SiO2: 11.7, 3.9
Oxide thickness: 5.0 nm
Oxide field, all cell defects charged: 19.7 MV/cm
Oxide field, high N_it all charged: 0.052 MV/cm
Input rough breakdown field: 10 MV/cm
Flat-band gate shift, cell density: -9.83 V
Flat-band gate shift by Poisson solver: -9.83 V
Flat-band gate shift, high N_it: -0.0260 V
Field ripple above a charge at height L: 0.80 %
Pair energy at cell side: 0.120 eV
Mean nearest distance at high N_it: 14.9 nm
Pair energy at that distance: 0.0124 eV
kT at 300 K: 0.0259 eV
Density change, lattice 1 % larger: -1.97 %
Density change, 100 K warmer: -0.052 %
\end{verbatim}
